# Spurious Gap States in a Two-Band k.p Model and Their Removal: a numerical check

```python
# RESULT UNDER TEST
# Two-band k.p matrix, valence edge at zero energy:
#   H = [[gap + a q, sqrt(EP q)], [sqrt(EP q), b q]],  q = hbar^2 k^2 / 2 m0 (eV)
# a, b: residual curvatures in units of hbar^2/2m0; EP = 2 m0 P^2/hbar^2 (eV).
# Inverse edge masses: alpha_c = a + EP/gap, alpha_v = EP/gap - b.
# With both positive, a real wave vector exists inside the gap if and only if
# a*b > 0.  Lowering EP below gap*min(alpha_c, alpha_v), with a and b refitted
# to the same edge masses, removes it, also in a layered structure.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

H2 = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2


def bands(q, gap, a, b, ep):
    """Both eigenvalues of the matrix for an array of q >= 0."""
    q = np.atleast_1d(np.asarray(q, float))
    h = np.empty((q.size, 2, 2))
    h[:, 0, 0] = gap + a * q
    h[:, 1, 1] = b * q
    h[:, 0, 1] = h[:, 1, 0] = np.sqrt(ep * q)
    return np.linalg.eigvalsh(h)


def refit(gap, ac, av, ep):
    """Residual curvatures that keep the inverse edge masses ac, av."""
    return ac - ep / gap, ep / gap - av


def kappa(eps, gap, ac, av, ep):
    """Decay constant (1/nm) of the physical in-gap solution."""
    a, b = refit(gap, ac, av, ep)
    lin = ac * eps + av * (gap - eps)
    r = eps * (gap - eps)
    return np.sqrt(2 * r / (lin + np.sqrt(lin**2 + 4 * a * b * r)) / H2)


# --- Symbolic determinant: EP enters only through the product a*b
g, e, q, ac, av, p = sp.symbols("g e q ac av p", positive=True)
matrix = sp.Matrix([[g + (ac - p) * q - e, sp.sqrt(p * g * q)],
                    [sp.sqrt(p * g * q), (p - av) * q - e]])
claimed = ((ac - p) * (p - av) * q**2
           - (ac * e + av * (g - e)) * q - e * (g - e))
assert sp.simplify(sp.expand(matrix.det() - claimed)) == 0

# --- Same-sign curvatures: exactly one crossing of any in-gap energy
rng = np.random.default_rng(7)
grid = np.geomspace(1e-3, 1e4, 2500)
n_same = 0
for _ in range(300):
    sign = rng.choice([-1, 1])
    a, b = sign * rng.uniform(0.15, 3, 2)
    energy = rng.uniform(0.05, 0.95)
    above = bands(grid, 1.0, a, b, rng.uniform(0.01, 5)) > energy
    assert np.sum(above[1:] != above[:-1]) == 1
    n_same += 1

# --- Ordinary edges: gap is invaded if and only if a*b > 0
n_bad = n_good = 0
grid = np.geomspace(1e-3, 1e3, 2500)
for _ in range(600):
    ac_r, av_r = rng.uniform(0.3, 6, 2)
    ep_r = rng.uniform(0.05, ac_r + av_r + 2)
    a, b = refit(1.0, ac_r, av_r, ep_r)
    if abs(a * b) < 0.02:
        continue        # a crossing could lie beyond the finite grid
    levels = bands(grid, 1.0, a, b, ep_r)
    invaded = levels[:, 0].max() > 1e-9 or levels[:, 1].min() < 1 - 1e-9
    assert invaded == (a * b > 0)
    if invaded:
        n_bad += 1
    else:
        n_good += 1
        assert np.all(np.diff(levels[:, 1]) > -1e-9)
        assert np.all(np.diff(levels[:, 0]) < 1e-9)
assert n_bad > 50 and n_good > 50

# --- Worked example: AlN along c, rough inputs, free-electron diagonals
GAP, M_C = 6.2, 0.30
A0 = B0 = 1.0
AC = 1 / M_C
EP0 = (AC - A0) * GAP
AV = EP0 / GAP - B0
EP_LOW, EP_HIGH = GAP * min(AC, AV), GAP * max(AC, AV)
EP1 = 7.0
A1, B1 = refit(GAP, AC, AV, EP1)
assert EP_LOW < EP0 < EP_HIGH and EP1 < EP_LOW and A1 > 0 > B1

# edge slopes and quartic term from finite differences of eigenvalues
h = 1e-3
for ep in (EP0, EP1):
    a, b = refit(GAP, AC, AV, ep)
    lv = bands([0, h, 2 * h], GAP, a, b, ep)
    slope = (4 * lv[1] - lv[2] - 3 * lv[0]) / (2 * h)
    curve = (lv[2, 1] - 2 * lv[1, 1] + lv[0, 1]) / (2 * h * h)
    assert np.allclose(slope, [-AV, AC], atol=1e-4)
    assert abs(curve + (AC * AV + a * b) / GAP) < 0.02

# spurious root: search on the eigenvalue against the closed formula
mid = GAP / 2
q_found = brentq(lambda x: bands(x, GAP, A0, B0, EP0)[0, 0] - mid, 5, 100)
lin, rr, dd = AC * mid + AV * (GAP - mid), mid * (GAP - mid), A0 * B0
q_formula = (lin + np.sqrt(lin**2 + 4 * dd * rr)) / (2 * dd)
assert abs(q_found / q_formula - 1) < 1e-8
k_spur = np.sqrt(q_found / H2)
C_AXIS = 0.50
zone = np.pi / C_AXIS

# decay constants: put k = i*kappa back into the matrix
DEPTH, WIDTH = 2.0, 2.0
eps_b = GAP - DEPTH
for ep in (EP0, EP_LOW, EP1):
    a, b = refit(GAP, AC, AV, ep)
    for energy in (mid, eps_b):
        x = -H2 * kappa(energy, GAP, AC, AV, ep)**2
        off = np.sqrt(complex(ep * x))
        ev = np.linalg.eigvals(np.array([[GAP + a * x, off], [off, b * x]]))
        assert np.min(abs(ev - energy)) < 1e-8
first_order = np.sqrt((rr / lin - dd * rr**2 / lin**3) / H2)
k_mid0, k_mid1 = (kappa(mid, GAP, AC, AV, ep) for ep in (EP0, EP1))
assert abs(first_order / k_mid0 - 1) < 0.01

# mirror choice of EP has the same bands; beyond the sum, complex roots appear
ep_mirror = GAP * (AC + AV) - EP1
am, bm = refit(GAP, AC, AV, ep_mirror)
qs = np.linspace(0, 50, 200)
assert np.allclose(bands(qs, GAP, A1, B1, EP1),
                   bands(qs, GAP, am, bm, ep_mirror), atol=1e-9)
EP_COMPLEX = GAP * (AC + AV)
e_star = AV * GAP / (AC + AV)
for factor, is_complex in ((0.98, False), (1.05, True)):
    ep = factor * EP_COMPLEX
    a, b = refit(GAP, AC, AV, ep)
    roots = np.roots([a * b, b * (GAP - e_star) - a * e_star - ep,
                      -e_star * (GAP - e_star)])
    assert (np.max(abs(roots.imag)) > 1e-6) == is_complex

# --- Layered structure: square well in a periodic cell, plane waves
CELL, WELL, OFF_C, OFF_V = 8.0, 2.0, 2.0, 0.8
GAP_W = GAP - OFF_C - OFF_V
AC_W, AV_W = A0 + EP0 / GAP_W, EP0 / GAP_W - B0
A1_W, B1_W = refit(GAP_W, AC_W, AV_W, EP1)
assert A1_W > 0 > B1_W


def well_levels(n_max, outer, inner, ep):
    n = np.arange(-n_max, n_max + 1)
    k = 2 * np.pi * n / CELL
    one = np.eye(n.size)
    shape = WELL / CELL * np.sinc((n[:, None] - n) * WELL / CELL)
    kk = H2 * np.outer(k, k)
    con = (GAP * one - OFF_C * shape
           + kk * (outer[0] * one + (inner[0] - outer[0]) * shape))
    val = OFF_V * shape + kk * (outer[1] * one
                                + (inner[1] - outer[1]) * shape)
    mix = np.diag(np.sqrt(ep * H2) * k)
    return np.linalg.eigvalsh(np.block([[con, mix], [mix, val]]))


LOW, HIGH = OFF_V, GAP - OFF_C


def false_states(levels):
    return int(np.sum((levels > LOW + 1e-6) & (levels < HIGH - 1e-6)))


old = {n: well_levels(n, (A0, B0), (A0, B0), EP0) for n in (15, 80)}
new = {n: well_levels(n, (A1, B1), (A1_W, B1_W), EP1) for n in (15, 80, 160)}
assert false_states(old[15]) == 0
k_ends = [np.sqrt(brentq(lambda x: bands(x, GAP, A0, B0, EP0)[0, 0] - en,
                         5, 100) / H2) for en in (LOW, HIGH)]
bulk_count = 2 * (k_ends[1] - k_ends[0]) * CELL / (2 * np.pi)
assert abs(false_states(old[80]) - bulk_count) < 4
assert all(false_states(lv) == 0 for lv in new.values())
level_old = old[15][old[15] >= HIGH - 1e-6][0]
level = {n: lv[lv >= HIGH - 1e-6][0] for n, lv in new.items()}
assert abs(level[160] - level[80]) < 0.01
assert abs(level[160] - level_old) < 0.1

# --- Size of neglected effects: 2 nm barrier with the electron 2 eV below the
# edge, and interband tunnelling across the full gap in a thick layer
act0 = 2 * WIDTH * kappa(eps_b, GAP, AC, AV, EP0)
act1 = 2 * WIDTH * kappa(eps_b, GAP, AC, AV, EP1)
M_V_TRUE = 0.26
a_rem, b_rem = refit(GAP, AC, 1 / M_V_TRUE, EP0)
assert a_rem > 0 > b_rem
act_remote = 2 * WIDTH * kappa(eps_b, GAP, AC, 1 / M_V_TRUE, EP0)
FIELD = 5.0                     # MV/cm
slope_f = FIELD * 0.1           # eV/nm
act_field = quad(lambda z: 2 * kappa(eps_b + slope_f * z, GAP, AC, AV, EP1),
                 0, WIDTH)[0]
kt = const.k * 300 / const.e
act_hot = 2 * WIDTH * kappa(eps_b + kt, GAP, AC, AV, EP1)
act_zener = quad(lambda x: 2 * kappa(x, GAP, AC, AV, EP1) / slope_f, 0, GAP)[0]

print(f"hbar^2/2m0 = {H2:.6f} eV nm^2")
print(f"random same-sign cases, one crossing each: {n_same}")
print(f"random ordinary-edge cases: {n_bad} invaded, {n_good} clean")
print(f"AlN rough inputs: gap {GAP} eV, electron mass {M_C} m0")
print(f"original residuals a = {A0:.3f}, b = {B0:.3f}")
print(f"original EP = {EP0:.3f} eV, P = {np.sqrt(EP0*H2):.4f} eV nm")
print(f"inverse masses alpha_c = {AC:.4f}, alpha_v = {AV:.4f}")
print(f"model hole mass = {1/AV:.3f} m0")
print(f"forbidden EP interval: {EP_LOW:.3f} to {EP_HIGH:.3f} eV")
print(f"EP above which complex k appear = {EP_COMPLEX:.3f} eV")
print(f"mid-gap Q = {lin:.3f} eV, R = {rr:.3f} eV^2, D = {dd:.3f}")
print(f"spurious q at mid-gap = {q_found:.3f} eV")
print(f"spurious k at mid-gap = {k_spur:.2f} 1/nm")
print(f"zone boundary pi/c, rough c = {C_AXIS} nm: {zone:.2f} 1/nm")
print(f"spurious k / zone boundary = {k_spur/zone:.2f}")
print(f"rescaled EP = {EP1:.3f} eV, P = {np.sqrt(EP1*H2):.4f} eV nm")
print(f"factor on P = {np.sqrt(EP1/EP0):.4f}")
print(f"rescaled a = {A1:.4f}, b = {B1:.4f}, D = {A1*B1:.4f}")
print(f"mid-gap kappa original = {k_mid0:.4f} 1/nm")
print(f"mid-gap kappa original, first order in D = {first_order:.4f} 1/nm")
print(f"mid-gap kappa at EP ceiling = {kappa(mid,GAP,AC,AV,EP_LOW):.4f} 1/nm")
print(f"mid-gap kappa rescaled = {k_mid1:.4f} 1/nm")
print(f"well: width {WELL} nm, cell {CELL} nm, offsets {OFF_C}, {OFF_V} eV")
print(f"well gap = {GAP_W:.2f} eV, window {LOW:.2f} to {HIGH:.2f} eV")
print(f"well inverse masses = {AC_W:.4f}, {AV_W:.4f}")
print(f"well EP ceiling = {GAP_W*min(AC_W,AV_W):.3f} eV")
print(f"well rescaled a = {A1_W:.4f}, b = {B1_W:.4f}")
for n in (15, 80):
    print(f"original, cutoff {2*np.pi*n/CELL:.1f} 1/nm: "
          f"{false_states(old[n])} false gap states")
print(f"bulk estimate of false states = {bulk_count:.1f}")
for n in (15, 80, 160):
    print(f"rescaled, cutoff {2*np.pi*n/CELL:.1f} 1/nm: "
          f"{false_states(new[n])} false, electron level {level[n]:.4f} eV")
print(f"original electron level, low cutoff = {level_old:.4f} eV")
print(f"cutoff shift of rescaled level = "
      f"{1000*(level[160]-level[80]):.3f} meV")
print(f"barrier: {WIDTH} nm, electron {DEPTH} eV below conduction edge")
print(f"exponent 2 kappa d: original {act0:.3f}, rescaled {act1:.3f}")
print(f"transmission factor rescaled/original = {np.exp(act0-act1):.3f}")
print(f"rough true hole mass {M_V_TRUE} m0: b = {b_rem:.3f}")
print(f"exponent with that hole mass, original EP = {act_remote:.3f}")
print(f"exponent with {FIELD} MV/cm across barrier = {act_field:.3f}")
print(f"exponent with energy raised by kT(300 K) = {act_hot:.3f}")
print(f"kT at 300 K = {1000*kt:.2f} meV")
print(f"interband exponent, thick layer, model hole mass, {FIELD} MV/cm = {act_zener:.1f}")
print("finished without a failed check")
```

It prints:

```
hbar^2/2m0 = 0.038100 eV nm^2
random same-sign cases, one crossing each: 300
random ordinary-edge cases: 137 invaded, 461 clean
AlN rough inputs: gap 6.2 eV, electron mass 0.3 m0
original residuals a = 1.000, b = 1.000
original EP = 14.467 eV, P = 0.7424 eV nm
inverse masses alpha_c = 3.3333, alpha_v = 1.3333
model hole mass = 0.750 m0
forbidden EP interval: 8.267 to 20.667 eV
EP above which complex k appear = 28.933 eV
mid-gap Q = 14.467 eV, R = 9.610 eV^2, D = 1.000
spurious q at mid-gap = 15.103 eV
spurious k at mid-gap = 19.91 1/nm
zone boundary pi/c, rough c = 0.5 nm: 6.28 1/nm
spurious k / zone boundary = 3.17
rescaled EP = 7.000 eV, P = 0.5164 eV nm
factor on P = 0.6956
rescaled a = 2.2043, b = -0.2043, D = -0.4503
mid-gap kappa original = 4.0867 1/nm
mid-gap kappa original, first order in D = 4.0786 1/nm
mid-gap kappa at EP ceiling = 4.1756 1/nm
mid-gap kappa rescaled = 4.2204 1/nm
well: width 2.0 nm, cell 8.0 nm, offsets 2.0, 0.8 eV
well gap = 3.40 eV, window 0.80 to 4.20 eV
well inverse masses = 5.2549, 3.2549
well EP ceiling = 11.067 eV
well rescaled a = 3.1961, b = -1.1961
original, cutoff 11.8 1/nm: 0 false gap states
original, cutoff 62.8 1/nm: 12 false gap states
bulk estimate of false states = 12.2
rescaled, cutoff 11.8 1/nm: 0 false, electron level 4.4566 eV
rescaled, cutoff 62.8 1/nm: 0 false, electron level 4.4558 eV
rescaled, cutoff 125.7 1/nm: 0 false, electron level 4.4558 eV
original electron level, low cutoff = 4.4672 eV
cutoff shift of rescaled level = -0.079 meV
barrier: 2.0 nm, electron 2.0 eV below conduction edge
exponent 2 kappa d: original 14.339, rescaled 14.650
transmission factor rescaled/original = 0.733
rough true hole mass 0.26 m0: b = -1.513
exponent with that hole mass, original EP = 12.933
exponent with 5.0 MV/cm across barrier = 12.926
exponent with energy raised by kT(300 K) = 14.576
kT at 300 K = 25.85 meV
interband exponent, thick layer, model hole mass, 5.0 MV/cm = 83.6
finished without a failed check
```
